# Total gate capacitance after oxygen scavenging: the inversion layer's share: verification in Python

```python
"""Gate capacitance gain from oxygen scavenging, with an inversion layer.

Result under test: C_total = eps_ox/(EOT + t_inv), so for EOT 0.89 -> 0.39 nm
and t_inv = 0.40 nm the total capacitance rises 1.63-fold, not 2.28-fold.
EOT: SiO2-equivalent thickness of the insulator alone.
t_inv: SiO2-equivalent thickness of the inversion layer.
Internal units: nm, eV, V; sheet densities in nm^-2 (0.1 nm^-2 = 1e13 cm^-2).
Material parameters are rough typical values for metal/HfO2/SiO2/Si.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import cumulative_trapezoid, quad
from scipy.interpolate import CubicSpline
from scipy.linalg import eigh_tridiagonal, solve_banded
from scipy.optimize import brentq
from scipy.special import ai_zeros, expit

K_OX, K_HF, K_SI = 3.9, 20.0, 11.7
EOT_BEFORE, EOT_AFTER, T_INV = 0.89, 0.39, 0.40
T_HF, T_IL = 2.0, 0.5
E_OVER_EPS0 = const.e / const.epsilon_0 * 1e9              # V nm
HB2_2M = const.hbar**2 / (2 * const.m_e) / const.e * 1e18  # eV nm^2
KB = const.k / const.e                                   # eV/K
N_DEP = 0.03                                             # nm^-2
N_REF = 0.10                                             # nm^-2
TO_CM2 = 1e14                                            # nm^-2 to cm^-2


def cap_from_thickness(thickness):
    """Capacitance in uF/cm2 of an SiO2-equivalent thickness in nm."""
    return K_OX * const.epsilon_0 / (thickness * 1e-9) * 100


# ---- Capacitance from Poisson's equation through the actual layers ----
STEP = 0.01
N_SI = 1200
depth = STEP * np.arange(N_SI + 1)


def poisson_capacitance(interlayer, weights):
    """Gate at zero potential, unit channel charge, zero field deep in Si."""
    n_hf, n_il = round(T_HF / STEP), round(interlayer / STEP)
    cells = np.r_[np.full(n_hf, K_HF), np.full(n_il, K_OX),
                  np.full(N_SI, K_SI)]
    right = np.r_[cells[1:], 0.0]
    size = len(cells)
    bands = np.zeros((3, size))
    bands[0, 1:] = -cells[1:] / STEP
    bands[1] = (cells + right) / STEP
    bands[2, :-1] = -cells[1:] / STEP
    charge = np.zeros(size)
    first = n_hf + n_il - 1
    charge[first:first + N_SI + 1] = weights
    potential = solve_banded((1, 1), bands, charge)
    return const.epsilon_0 / (potential[-1] * 1e-9) * 100


centroid = T_INV * K_SI / K_OX
b_shape = 3 / centroid
smooth = STEP * b_shape**3 / 2 * depth**2 * np.exp(-b_shape * depth)
n_box = round(2 * centroid / STEP)
box = np.zeros(N_SI + 1)
box[:n_box + 1] = 1 / n_box
box[0] = box[n_box] = 0.5 / n_box
sheet_at_surface = np.zeros(N_SI + 1)
sheet_at_surface[0] = 1.0

c_before = poisson_capacitance(T_IL, smooth)
c_after = poisson_capacitance(0.0, smooth)
ins_before = poisson_capacitance(T_IL, sheet_at_surface)
ins_after = poisson_capacitance(0.0, sheet_at_surface)
for solved, thickness in ((c_before, EOT_BEFORE + T_INV),
                          (c_after, EOT_AFTER + T_INV),
                          (ins_before, EOT_BEFORE), (ins_after, EOT_AFTER)):
    assert abs(solved / cap_from_thickness(thickness) - 1) < 1e-4
for interlayer, solved in ((T_IL, c_before), (0.0, c_after)):
    assert abs(poisson_capacitance(interlayer, box) / solved - 1) < 1e-4
ratio_total = c_after / c_before
ratio_ins = ins_after / ins_before
assert round(ratio_total, 2) == 1.63 and round(ratio_ins, 2) == 2.28
retained = (ratio_total - 1) / (ratio_ins - 1)
assert abs(retained - EOT_AFTER / (EOT_AFTER + T_INV)) < 1e-3


def ratio_formula(t_inv):
    return (EOT_BEFORE + t_inv) / (EOT_AFTER + t_inv)


slope = -(EOT_BEFORE - EOT_AFTER) / (EOT_AFTER + T_INV)**2
shift = 0.03   # a centroid shift in Si, equal to 0.01 nm of SiO2
ratios_shifted = []
for sign in (1, -1):
    b_new = 3 / (centroid + sign * shift)
    profile = STEP * b_new**3 / 2 * depth**2 * np.exp(-b_new * depth)
    ratios_shifted.append(poisson_capacitance(0.0, profile)
                          / poisson_capacitance(T_IL, profile))
slope_solved = (ratios_shifted[0] - ratios_shifted[1]) / (
    2 * shift * K_OX / K_SI)
assert abs(slope_solved / slope - 1) < 5e-3


# ---- Self-consistent inversion layer of (100) silicon ----
BOX_LENGTH = 15.0
# (valley count, mass normal to surface, density-of-states mass in the plane)
LADDERS = ((2, 0.916, 0.19), (4, 0.19, np.sqrt(0.19 * 0.916)))


def levels(potential, mass, step, count):
    kinetic = HB2_2M / (mass * step**2)
    return eigh_tridiagonal(2 * kinetic + potential,
                            np.full(len(potential) - 1, -kinetic),
                            select='i', select_range=(0, count - 1))


def solve_channel(sheet, temperature, points=250):
    """Fermi level and lowest level above the band edge at the surface."""
    z = np.linspace(0, BOX_LENGTH, points + 2)
    step, kt = z[1], KB * temperature
    coupling = E_OVER_EPS0 / K_SI
    potential = coupling * (N_DEP * z + sheet * 1.5 * (1 - np.exp(-z / 1.5)))
    for _ in range(500):
        energies, densities, dos = [], [], []
        for valleys, m_z, m_plane in LADDERS:
            e_lev, psi = levels(potential[1:-1], m_z, step, 8)
            energies.append(e_lev)
            densities.append(psi**2 / step)
            dos.append(np.full(8, valleys * m_plane / (2 * np.pi * HB2_2M)))
        e_all, g_all = np.concatenate(energies), np.concatenate(dos)

        def filling(fermi):
            return g_all * kt * np.logaddexp(0, (fermi - e_all) / kt)

        fermi = brentq(lambda f: filling(f).sum() - sheet,
                       e_all.min() - 1, e_all.min() + 2, xtol=1e-12)
        density = np.zeros(points + 2)
        density[1:-1] = np.hstack(densities) @ filling(fermi)
        enclosed = cumulative_trapezoid(density, z, initial=0)
        field = coupling * (N_DEP + sheet - enclosed)
        updated = cumulative_trapezoid(field, z, initial=0)
        error = np.max(np.abs(updated - potential))
        if error < 1e-6:
            return fermi, e_all.min()
        potential += 0.2 * (updated - potential)
    raise RuntimeError("inversion layer did not converge")


# The level solver against the known levels of a triangular well.
well_field = 0.1
z_test = np.linspace(0, BOX_LENGTH, 252)
found, _ = levels(well_field * z_test[1:-1], 0.916, z_test[1], 3)
airy = -ai_zeros(3)[0] * (HB2_2M / 0.916 * well_field**2)**(1 / 3)
assert np.max(np.abs(found / airy - 1)) < 5e-3

sheets = np.linspace(0.06, 0.24, 10)
fermi_curve = CubicSpline(sheets,
                          [solve_channel(s, 300.0)[0] for s in sheets])


def t_inversion(sheet):
    return K_OX / E_OVER_EPS0 * float(fermi_curve(sheet, 1))


def t_by_difference(temperature, points):
    high = solve_channel(N_REF + 0.01, temperature, points)[0]
    low = solve_channel(N_REF - 0.01, temperature, points)[0]
    return K_OX / E_OVER_EPS0 * (high - low) / 0.02


t_ref = t_inversion(N_REF)
assert abs(t_by_difference(300.0, 500) / t_ref - 1) < 0.02
assert 0.3 < t_ref < 0.5
t_hot = t_by_difference(358.0, 250)


def gate_voltage(sheet, eot):
    """Gate voltage up to a constant common to both stacks."""
    return (float(fermi_curve(sheet))
            + E_OVER_EPS0 / K_OX * (sheet + N_DEP) * eot)


v_ref = gate_voltage(N_REF, EOT_BEFORE)
n_after = brentq(lambda s: gate_voltage(s, EOT_AFTER) - v_ref, N_REF, 0.24)
t_after = t_inversion(n_after)
ratio_same_n = ratio_formula(t_ref)
dv = 1e-3
caps = []
for eot in (EOT_BEFORE, EOT_AFTER):
    n_hi, n_lo = [brentq(lambda s: gate_voltage(s, eot) - v, 0.06, 0.24)
                  for v in (v_ref + dv, v_ref - dv)]
    caps.append((n_hi - n_lo) / (2 * dv))
ratio_same_v = caps[1] / caps[0]
assert abs(ratio_same_v / ((EOT_BEFORE + t_ref) / (EOT_AFTER + t_after))
           - 1) < 1e-3
assert n_after > N_REF and t_after < t_ref
assert ratio_same_n < ratio_same_v < ratio_ins

# ---- Fields and tunnelling ----
field_il = E_OVER_EPS0 / K_OX * (N_REF + N_DEP)
field_hf = E_OVER_EPS0 / K_HF * (N_REF + N_DEP)
field_hf_same_v = E_OVER_EPS0 / K_HF * (n_after + N_DEP)
ground = solve_channel(N_REF, 300.0)[1]
OFFSET_OX, OFFSET_HF, MASS_OX, MASS_HF = 3.1, 1.5, 0.5, 0.17


def wkb_exponent(layers):
    """Twice the decay integral for electrons in the lowest level."""
    total, drop = 0.0, 0.0
    for thickness, field, offset, mass in layers:
        top = offset - ground - drop
        end = top - field * thickness
        assert end > 0
        part = quad(lambda x: np.sqrt(mass * (top - field * x) / HB2_2M),
                    0, thickness)[0]
        closed = (np.sqrt(mass / HB2_2M) * 2 / (3 * field)
                  * (top**1.5 - end**1.5))
        assert abs(part / closed - 1) < 1e-8
        total += 2 * part
        drop += field * thickness
    return total


hf_layer = (T_HF, field_hf, OFFSET_HF, MASS_HF)
il_layer = (T_IL, field_il, OFFSET_OX, MASS_OX)
exponent_before = wkb_exponent([il_layer, hf_layer])
exponent_after = wkb_exponent([hf_layer])
leak_rise = np.exp(exponent_before - exponent_after)
assert leak_rise > 1
loss_conductance = 2 * np.pi * 1e6 * c_after * 1e-6

print("INPUTS")
print(f"EOT before, after: {EOT_BEFORE:.2f}, {EOT_AFTER:.2f} nm")
print(f"inversion-layer contribution: {T_INV:.2f} nm")
print(f"HfO2 thickness, SiO2 interlayer removed: {T_HF:.1f}, {T_IL:.1f} nm")
print(f"relative permittivity SiO2, HfO2, Si: {K_OX}, {K_HF}, {K_SI}")
print("MAIN RESULT (Poisson solution)")
print(f"total thickness before: {EOT_BEFORE + T_INV:.2f} nm")
print(f"total thickness after: {EOT_AFTER + T_INV:.2f} nm")
print(f"insulator capacitance before: {ins_before:.2f} uF/cm2")
print(f"insulator capacitance after: {ins_after:.2f} uF/cm2")
print(f"total capacitance before: {c_before:.2f} uF/cm2")
print(f"total capacitance after: {c_after:.2f} uF/cm2")
print(f"insulator capacitance ratio: {ratio_ins:.3f}")
print(f"total capacitance ratio: {ratio_total:.3f}")
print(f"retained part of fractional gain: {100 * retained:.1f} %")
print(f"equivalent charge centroid in Si: {centroid:.2f} nm")
print(f"slope of ratio with t_inv: {slope:.3f} per nm")
print(f"ratio for t_inv = 0.30 nm: {ratio_formula(0.3):.3f}")
print(f"ratio for t_inv = 0.50 nm: {ratio_formula(0.5):.3f}")
print("SCHROEDINGER-POISSON CHANNEL")
print(f"reference inversion density: {N_REF * TO_CM2:.2e} cm^-2")
print(f"depletion density: {N_DEP * TO_CM2:.2e} cm^-2")
print(f"t_inv at reference density, 300 K: {t_ref:.3f} nm")
print(f"t_inv at reference density, 358 K: {t_hot:.3f} nm")
print(f"ratio at equal density, 300 K: {ratio_same_n:.3f}")
print(f"ratio at equal density, 358 K: {ratio_formula(t_hot):.3f}")
print(f"density after, equal gate voltage: {n_after * TO_CM2:.2e} cm^-2")
print(f"t_inv after, equal gate voltage: {t_after:.3f} nm")
print(f"ratio at equal gate voltage: {ratio_same_v:.3f}")
print("FIELDS AND TUNNELLING")
print(f"SiO2 field before: {10 * field_il:.1f} MV/cm")
print(f"HfO2 field, reference density: {10 * field_hf:.1f} MV/cm")
print(f"HfO2 field after, equal voltage: {10 * field_hf_same_v:.1f} MV/cm")
print(f"barriers SiO2, HfO2: {OFFSET_OX}, {OFFSET_HF} eV")
print(f"tunnel masses SiO2, HfO2: {MASS_OX}, {MASS_HF} m_e")
print(f"lowest level above surface band edge: {ground:.3f} eV")
print(f"WKB exponent before: {exponent_before:.1f}")
print(f"WKB exponent after: {exponent_after:.1f}")
print(f"tunnelling rise, equal density: {leak_rise:.1e} times")
print(f"conductance equal to omega C at 1 MHz: {loss_conductance:.1f} S/cm2")
print("checks complete")
```

Printed output:

```
INPUTS
EOT before, after: 0.89, 0.39 nm
inversion-layer contribution: 0.40 nm
HfO2 thickness, SiO2 interlayer removed: 2.0, 0.5 nm
relative permittivity SiO2, HfO2, Si: 3.9, 20.0, 11.7
MAIN RESULT (Poisson solution)
total thickness before: 1.29 nm
total thickness after: 0.79 nm
insulator capacitance before: 3.88 uF/cm2
insulator capacitance after: 8.85 uF/cm2
total capacitance before: 2.68 uF/cm2
total capacitance after: 4.37 uF/cm2
insulator capacitance ratio: 2.282
total capacitance ratio: 1.633
retained part of fractional gain: 49.4 %
equivalent charge centroid in Si: 1.20 nm
slope of ratio with t_inv: -0.801 per nm
ratio for t_inv = 0.30 nm: 1.725
ratio for t_inv = 0.50 nm: 1.562
SCHROEDINGER-POISSON CHANNEL
reference inversion density: 1.00e+13 cm^-2
depletion density: 3.00e+12 cm^-2
t_inv at reference density, 300 K: 0.390 nm
t_inv at reference density, 358 K: 0.398 nm
ratio at equal density, 300 K: 1.641
ratio at equal density, 358 K: 1.634
density after, equal gate voltage: 1.87e+13 cm^-2
t_inv after, equal gate voltage: 0.331 nm
ratio at equal gate voltage: 1.776
FIELDS AND TUNNELLING
SiO2 field before: 6.0 MV/cm
HfO2 field, reference density: 1.2 MV/cm
HfO2 field after, equal voltage: 2.0 MV/cm
barriers SiO2, HfO2: 3.1, 1.5 eV
tunnel masses SiO2, HfO2: 0.5, 0.17 m_e
lowest level above surface band edge: 0.248 eV
WKB exponent before: 13.7
WKB exponent after: 9.0
tunnelling rise, equal density: 1.1e+02 times
conductance equal to omega C at 1 MHz: 27.5 S/cm2
checks complete
```
